# Cavity shifts of ground-state and reaction energies: an estimate for BeH2

## Problem

A molecule in its nondegenerate ground state sits in an optical cavity. One mode, of frequency \(\omega\), couples to the total dipole component \(d\) along the mode polarisation with strength \(\lambda=0.05\) atomic units. The nuclei are fixed and the field is uniform over the molecule.

1. Find the shift of the ground-state energy to order \(\lambda^2\), and bound it by a ground-state property.
2. How large is the shift when the variance of the dipole is a few atomic units?
3. By how much does the cavity change a reaction energy, and when is this change much smaller than the shifts themselves?
4. What does QED density functional theory give for the same quantities?

Take as an example the insertion reaction \(\mathrm{Be+H_2\to BeH_2}\), treated throughout as one six-electron \(\mathrm{BeH_2}\) system, with \(\omega=0.1\) hartree (2.72 eV). The product is linear with Be–H distances of 2.5 bohr. In the reactant geometry an H–H unit of length 1.4 bohr lies with its midpoint 20 bohr from Be, its axis pointing at Be.

## Solution

### The Hamiltonian

Hartree atomic units are used. In the length gauge the mode is an oscillator with coordinate \(q\) and momentum \(p\), whose centre depends on the molecular dipole:

\[
H=H_e+\tfrac12p^2+\tfrac12\omega^2\left(q+\frac{\lambda d}{\omega}\right)^2 .
\]

The sign in front of \(d\) is a convention, since \(q\to-q,\ p\to-p\) reverses it. The shift \(\Delta E\) is the ground-state energy of \(H\), minus the energy \(E_0\) of \(H_e\), minus the empty-cavity energy \(\omega/2\).

A permanent dipole moves the oscillator centre by a constant. Write \(d=\langle d\rangle+\delta d\), with the mean taken in the ground state \(|0\rangle\) of \(H_e\), and use \(q'=q+\lambda\langle d\rangle/\omega\) as the new coordinate. This is a unitary displacement and leaves the energies unchanged. Expanding the square gives

\[
\tfrac12\omega^2\left(q'+\frac{\lambda\,\delta d}{\omega}\right)^2
=\tfrac12\omega^2q'^2+\omega\lambda q'\,\delta d+\tfrac12\lambda^2\delta d^2 .
\]

With \(q'=(b+b^\dagger)/\sqrt{2\omega}\), the factor in the middle term becomes \(\omega\lambda/\sqrt{2\omega}=\lambda\sqrt{\omega/2}\), so that

\[
H-\frac{\omega}{2}=H_e+\omega b^\dagger b+\lambda\sqrt{\frac{\omega}{2}}\,\delta d\,(b+b^\dagger)+\frac{\lambda^2}{2}\delta d^2 .
\]

The last term is the dipole self-energy. The permanent dipole has dropped out: only fluctuations of the dipole can shift the energy.

### Two bounds

The operator \(d\) depends on particle positions only, so it commutes with \(q\) and \(p\). For any fixed positions the displaced oscillator has lowest energy \(\omega/2\). Hence \(H-\omega/2\ge H_e\), and \(\Delta E\ge0\).

For an upper bound, take \(|0\rangle\) times the vacuum of \(b\) as a trial state. The bilinear term has zero expectation value there, because it changes the photon number by one. The self-energy contributes \(\lambda^2\sigma^2/2\), where \(\sigma^2=\langle\delta d^2\rangle\). The variational principle then gives

\[
0\le\Delta E\le\tfrac12\lambda^2\sigma^2 .
\]

Neither bound needs small \(\lambda\).

### The shift to order \(\lambda^2\)

Let \(|n\rangle\) be the excited electronic states, \(\Delta_n\) their excitation energies and \(d_{0n}\) the transition dipoles. Completeness, together with \(\langle0|\delta d|0\rangle=0\), gives \(\sigma^2=\sum_{n>0}|d_{0n}|^2\). The self-energy in first order is therefore

\[
E^{\rm self}=\frac{\lambda^2}{2}\sum_{n>0}|d_{0n}|^2 .
\]

The bilinear term is of order \(\lambda\), so its second-order energy is also needed. It reaches states with one photon and electronic state \(n\), which lie \(\Delta_n+\omega\) above the start. The matrix element is \(\lambda\sqrt{\omega/2}\,d_{n0}\), because \(b^\dagger\) acting on the vacuum gives one photon with factor 1:

\[
E^{\rm bil}=-\frac{\lambda^2}{2}\sum_{n>0}|d_{0n}|^2\frac{\omega}{\Delta_n+\omega}.
\]

Adding the two, with \(1-\omega/(\Delta_n+\omega)=\Delta_n/(\Delta_n+\omega)\),

\[
\boxed{\;\Delta E=\frac{\lambda^2}{2}\sum_{n>0}|d_{0n}|^2\frac{\Delta_n}{\Delta_n+\omega}+O(\lambda^4)\;}
\]

Odd powers of \(\lambda\) are absent because \(b\to-b\) has the same effect as \(\lambda\to-\lambda\).

A one-electron anharmonic well with a permanent dipole of 1.70 atomic units tests this. On the same coarse grid of 50 points, diagonalising electron and photons together gives \(9.543\times10^{-4}\) hartree and the formula gives \(9.555\times10^{-4}\). A finer grid would raise both by about 0.3%. Halving \(\lambda\) reduces the discrepancy by a factor 15.97, close to the 16 expected of a fourth-order remainder.

### Size of the shift

For \(\lambda=0.05\) the upper bound is \(0.00125\,\sigma^2\) hartree, or 0.034 eV per atomic unit of variance. Variances of 3, 6 and 10 give bounds of 0.10, 0.20 and 0.34 eV. These are ceilings. The shift itself is smaller by the average of \(\Delta_n/(\Delta_n+\omega)\), weighted with \(|d_{0n}|^2\). A variance of a few atomic units thus means a shift of about one tenth of an eV, provided \(\omega\) does not greatly exceed the excitation energies that carry the dipole strength.

### Reaction energies

Let two distant molecules A and B share the mode, with \(d=d_A+d_B\). Acting on the product ground state, \(\delta d_A+\delta d_B\) excites one molecule at a time. The sum over \(n\) splits into a sum for A and a sum for B, and the shifts add at order \(\lambda^2\). Two non-interacting oscillators in one mode, solved by normal modes, give \(2.590\times10^{-3}\) hartree together and \(2.596\times10^{-3}\) as a sum of separate shifts. The small deficit is a coupling through the cavity of higher order in \(\lambda\).

The change of a reaction energy is therefore

\[
\delta E_{\rm r}=\Delta E({\rm products})-\Delta E({\rm reactants}).
\]

Two limits show what controls the cancellation.

**Low frequency.** If \(\omega\ll\Delta_n\) for all states that matter, each factor tends to 1 and

\[
\delta E_{\rm r}\to\tfrac12\lambda^2\left(\sigma^2_{\rm products}-\sigma^2_{\rm reactants}\right).
\]

Nothing forces this difference to be small. A reaction that changed the total variance by 3 atomic units would have its energy changed by 0.10 eV.

**High frequency.** If \(\omega\) lies far above the excitations that carry the strength, then \(\Delta_n/(\Delta_n+\omega)\to\Delta_n/\omega\), and the sum \(\sum_n\Delta_n|d_{0n}|^2\) is needed. Expanding a double commutator in the ground state gives

\[
\langle[d,[H_e,d]]\rangle=\langle2dH_ed-d^2H_e-H_ed^2\rangle=2\sum_n\Delta_n|d_{0n}|^2 .
\]

The electronic part of the dipole is \(-\sum_ix_i\). Since \([p_i^2/2,x_i]=-ip_i\), the inner commutator is \([H_e,d]=i\sum_ip_i\). The outer one is \([-\sum_ix_i,\,i\sum_jp_j]=-i\cdot i\,N=N\) for \(N\) electrons. The sum is therefore \(N/2\), and

\[
\Delta E\to\frac{\lambda^2N}{4\omega}.
\]

A reaction conserves \(N\), so this leading term cancels between reactants and products.

Two one-electron wells of different stiffness show both limits. At \(\omega=100\) hartree their shifts, divided by \(\lambda^2/4\omega\), are 0.994 and 0.990. At \(\omega=0.01\) hartree the shifts are \(1.11\times10^{-3}\) and \(0.65\times10^{-3}\) hartree, which are far from equal.

### The example with correlated electrons

The four valence electrons are treated by full configuration interaction (FCI), with the Be 1s pair frozen. The basis is 6-31G, with one p shell of exponent 0.25 added on each hydrogen to describe the dipole response. Without the cavity the reaction energy at these geometries is \(-1.34\) eV, excluding nuclear vibration.

The shift is a quadratic form in the polarisation vector \(\mathbf e\). Since \(e_ie_j\) averages to \(\delta_{ij}/3\) over orientations, the mean shift is \((2\Delta E_\perp+\Delta E_\parallel)/3\), where the labels refer to the line through the atoms. In the table \(\sigma^2\) is the sum \(\sum_n|d_{0n}|^2\) over the valence states available in this basis, so the bounds are those of the finite-basis model. Such a sum falls short of the full \(\langle\delta d^2\rangle\). For the PBE determinant used below, in the same basis, the shortfall is 0.27 atomic units for the linear molecule and 0.18 for the separated system, and the difference of the two is worth about 0.003 eV in the difference of the bounds.

| Geometry, polarisation | \(\sigma^2\) (a.u.) | Bound (eV) | Shift (eV) |
|---|---:|---:|---:|
| Linear, ⊥ | 3.71 | 0.126 | 0.104 |
| Linear, ∥ | 4.13 | 0.140 | 0.117 |
| Linear, mean | 3.85 | 0.131 | 0.108 |
| Separated, ⊥ | 4.53 | 0.154 | 0.118 |
| Separated, ∥ | 4.88 | 0.166 | 0.126 |
| Separated, mean | 4.64 | 0.158 | 0.121 |

The arithmetic for the separated mean is

\[
\tfrac12(0.05)^2(4.643)\ \text{hartree}=0.158\ \text{eV},\qquad
0.158\times0.764=0.121\ \text{eV},
\]

where 0.764 is the computed frequency factor. For the linear molecule the factor is 0.828, and \(0.131\times0.828=0.108\) eV; to four decimals the computed value is 0.1085 eV. The difference of the four-decimal shifts is

\[
\delta E_{\rm r}=0.1085-0.1206\approx-0.012\ \text{eV}.
\]

This is about 10% of the reactants' shift and 0.9% of the reaction energy. The cavity raises both sides, but the reactants slightly more, so in this basis the reaction becomes slightly more exothermic. The number is not converged with respect to the basis. In the larger basis used for PBE below, valence FCI on the separate fragments Be and H₂ gives a total shift of 0.134 eV instead of 0.121 eV, an increase as large as \(\delta E_{\rm r}\) itself. For the linear molecule in that basis, valence coupled cluster with single and double excitations gives an orientation-averaged variance of 4.08 and a static polarisability of 19.4 atomic units. Placing all the dipole strength at the one excitation energy that reproduces both numbers gives a shift of about 0.112 eV; in the smaller basis the same estimate agrees with FCI to about 0.0001 eV. The two increases therefore cancel only in part: \(\delta E_{\rm r}\) keeps its sign but grows to about \(-0.02\) eV.

Two effects oppose each other here. The reactants have the larger variance, which alone would give \(0.131-0.158=-0.027\) eV. They also have the smaller frequency factor, meaning that their dipole strength lies at lower excitation energies, and this removes more than half of the difference. The sum rule makes such opposition plausible: the strength-weighted mean excitation energy is \(N/(2\sigma^2)\), so at fixed \(N\) a larger variance goes with a lower mean.

For the linear molecule with parallel polarisation, direct diagonalisation with up to two photons gives 0.1160 eV, against 0.1168 eV from the formula. The error of second order is below 1% of this shift. An error of 0.0008 eV would still be several per cent of \(\delta E_{\rm r}\) if it did not cancel between the two geometries.

### Dependence on frequency and orientation

The orientation-averaged results at three frequencies, with the differences taken before rounding, are:

| \(\omega\) (hartree) | Linear (eV) | Separated (eV) | \(\delta E_{\rm r}\) (eV) |
|---:|---:|---:|---:|
| 0.01 | 0.128 | 0.153 | −0.025 |
| 0.1 | 0.108 | 0.121 | −0.012 |
| 1.0 | 0.044 | 0.042 | +0.002 |

At \(\omega=0.01\) hartree the shifts are close to their bounds, and the reaction change is close to the variance difference. This frequency is comparable to those of molecular vibrations, so a complete treatment there would include the dipole fluctuations of the moving nuclei. At \(\omega=1\) hartree the change is nearly zero. Its positive sign should not be trusted, because a small basis and a frozen core describe high excitations poorly and do not satisfy the sum rule for all six electrons.

Orientation matters as much as the reaction does. Turning the linear molecule from perpendicular to parallel raises its shift by \(0.1168-0.1043=0.0125\) eV, about the size of the averaged \(\delta E_{\rm r}\). If the reactants are parallel and the product perpendicular, the change is \(0.1043-0.1264=-0.022\) eV. With the opposite choice it is \(0.1168-0.1177=-0.001\) eV. A quoted cavity effect on a reaction energy therefore needs a statement about orientation.

### The estimate from QED density functional theory

The one-photon exchange energy applies the same second-order expression to a Kohn–Sham determinant. Since \(d\) is a sum of one-electron operators, it connects the determinant to single excitations from an occupied orbital \(i\) to an empty orbital \(a\). In a closed shell each spatial pair occurs for two spins, so \(\sum_n|d_{0n}|^2\) becomes \(2\sum_{ia}|d_{ia}|^2\), and

\[
E_{\rm x}^{\rm photon}=\lambda^2\sum_{ia}|d_{ia}|^2\frac{\varepsilon_a-\varepsilon_i}{\varepsilon_a-\varepsilon_i+\omega}.
\]

Cavity-free PBE orbitals suffice at this order. Adding a term of order \(\lambda^2\) to the energy functional changes the minimising density by order \(\lambda^2\). Because the original functional is stationary at its minimum, this relaxation changes the energy only at order \(\lambda^4\).

In the same basis, PBE gives mean shifts of 0.125 eV for the linear molecule and 0.151 eV for the separated system, hence \(\delta E_{\rm r}=-0.025\) eV. In a larger basis (def2-TZVPP with an added diffuse p shell on each atom) the values are 0.133 eV, 0.162 eV and \(-0.029\) eV.

Relative to FCI in the same basis, the PBE shifts are 15% and 25% too large, but the reaction change is about twice as large. The cancellation that makes \(\delta E_{\rm r}\) small also magnifies its relative error. The PBE variance of the separated system is 6.70 atomic units, against 4.64 from FCI. The frozen core explains little of this gap: leaving the Be 1s pair out of the PBE sum lowers it only to 6.63. A Hartree–Fock determinant for the valence electrons gives 6.71, so nearly all of the gap comes from correlated electron motion, which a single determinant lacks. Most of it belongs to the Be valence pair.

### What the estimate supports

Both methods give shifts of one to two tenths of an eV and a reaction change of one to three hundredths. The first result follows from \(\lambda\), the variance and a frequency factor of order one. The second is a property of this reaction at this frequency, and another reaction needs its own variances and excitation energies.

The value of \(\lambda\) also carries a condition. If an effective mode volume is defined by \(\lambda=\sqrt{4\pi/V}\), then \(\lambda=0.05\) means \(V\approx5000\) bohr³, a cube of side 17 bohr. This is shorter than the 20 bohr separation used for the reactants. The uniform field is thus a model assumption here. In a real field confined so tightly, reactants and products could feel different couplings, and the difference of their shifts could grow, shrink or change sign. Since the shift scales as \(\lambda^2\), a coupling only 5% weaker for the reactants would lower their shift from 0.1206 to 0.1088 eV and almost remove the reaction change.

Most of the computed values are in the numerical output below.

## Calculated quantities

```
lambda = 0.05 a.u.; omega = 0.1 hartree = 2.721 eV
upper bound, variance 1 a.u.: 0.0340 eV
upper bound, variance 3 a.u.: 0.1020 eV
upper bound, variance 6 a.u.: 0.2041 eV
upper bound, variance 10 a.u.: 0.3401 eV
well: permanent dipole 1.700 a.u.
well shift, direct: 9.5434e-04 hartree
well shift, formula: 9.5551e-04 hartree
well remainder ratio on halving lambda: 15.97
wells, shift*4*omega/lambda^2 at omega=100 hartree: 0.9942, 0.9900
wells, shifts at omega=0.01 hartree: 1.112e-03, 6.459e-04 hartree
two oscillators together: 2.58997e-03 hartree
sum of separate oscillators: 2.59631e-03 hartree
BeH2 lengths: Be-H 2.5, H-H 1.4, Be to H2 20.0 bohr
linear: valence FCI energy -15.82086 hartree
  perp: variance 3.714 a.u., bound 0.1263 eV, shift 0.1043 eV, factor 0.825
  par: variance 4.129 a.u., bound 0.1404 eV, shift 0.1168 eV, factor 0.832
  avg: variance 3.852 a.u., bound 0.1310 eV, shift 0.1085 eV, factor 0.828
separated: valence FCI energy -15.77160 hartree
  perp: variance 4.525 a.u., bound 0.1539 eV, shift 0.1177 eV, factor 0.765
  par: variance 4.878 a.u., bound 0.1659 eV, shift 0.1264 eV, factor 0.762
  avg: variance 4.643 a.u., bound 0.1579 eV, shift 0.1206 eV, factor 0.764
linear, par, direct with photons: 0.1160 eV
reaction energy without cavity: -1.341 eV
cavity change of reaction energy, perp: -0.0134 eV
cavity change of reaction energy, par: -0.0096 eV
cavity change of reaction energy, avg: -0.0122 eV
|avg change|/separated avg shift: 0.101
omega 0.01 hartree: linear 0.1283, separated 0.1530, change -0.0247 eV
omega 0.1 hartree: linear 0.1085, separated 0.1206, change -0.0122 eV
omega 1.0 hartree: linear 0.0441, separated 0.0420, change +0.0022 eV
PBE small basis, linear: avg shift 0.1253 eV, variance 4.637 (orbitals), 4.906 (integrals) a.u.
PBE small basis, separated: avg shift 0.1506 eV, variance 6.695 (orbitals), 6.871 (integrals) a.u.
PBE small basis, avg reaction change: -0.0253 eV
PBE large basis, linear: avg shift 0.1333 eV, variance 5.009 (orbitals), 5.049 (integrals) a.u.
PBE large basis, separated: avg shift 0.1625 eV, variance 7.293 (orbitals), 7.352 (integrals) a.u.
PBE large basis, avg reaction change: -0.0291 eV
```
